\section*{The fully velocity-saturated MESFET and its transit-time cutoff frequency}

\subsection*{1. Device and conventions}

An $n$-type channel layer of thickness $a$ lies on an insulating substrate. The gate on top has length $L$ along the current and width $W$ across it. It is a Schottky metal (MESFET) or a heavily doped $p$ region (JFET); the derivation is the same for both.

Conventions:
\begin{itemize}
\item $q>0$ is the elementary charge; an electron carries $-q$.
\item $y$ runs from the gate interface ($y=0$) down to the substrate ($y=a$); $x$ runs from source to drain.
\item $\varepsilon$ is the static permittivity of the channel semiconductor, that is, its relative static dielectric constant times $\varepsilon_0$.
\item $V_G$ is the gate voltage measured from the source. The built-in voltage $V_{bi}$ is positive and opposes it.
\item $I_D$ is the conventional current into the drain terminal, positive when electrons travel from source to drain.
\item $Q_G$ is the charge on the gate.
\end{itemize}

\subsection*{2. Premises}

\begin{enumerate}
\item The donor density $N$ is uniform and all donors are ionised. (Section 9 drops the uniformity.)
\item Depletion approximation: no electrons for $0<y<h$, and electron density $N$ for $h<y<a$. The substrate holds no charge.
\item Under the gate the potential that fixes $h$ varies along $y$ alone. Fringing fields at the two gate ends are left out.
\item The gate side takes up no part of the voltage $V_{bi}-V_G$, and no direct current flows through the gate.
\item Every electron under the gate moves towards the drain at the same speed $v_s$.
\item The potential drop along the undepleted channel under the gate is neglected in computing $h$. The rest of the drain voltage falls beyond the drain end of the gate.
\item Signals are treated quasi-statically: $I_D$ and $Q_G$ take at each instant the values that belong to the instantaneous $V_G$. The source supplies the changes of channel charge.
\end{enumerate}

\subsection*{3. Depletion depth}

In the depleted layer the charge density is $+qN$, so Poisson's equation reads
\begin{equation}
\frac{d^2\phi}{dy^2}=-\frac{qN}{\varepsilon},\qquad 0<y<h .
\label{poisson}
\end{equation}
The undepleted channel is neutral and carries no field along $y$. Take its potential as zero. Then $\phi(h)=0$ and $\phi'(h)=0$. Integrating \eqref{poisson} twice from $y=h$ gives
\begin{equation}
\phi(y)=-\frac{qN}{2\varepsilon}\,(h-y)^2 .
\label{phi}
\end{equation}
By premises 4 and 6 the gate interface lies at $\phi(0)=V_G-V_{bi}$. Setting $y=0$ in \eqref{phi},
\begin{equation}
V_{bi}-V_G=\frac{qNh^2}{2\varepsilon}
\quad\Longrightarrow\quad
h=\sqrt{\frac{2\varepsilon\,(V_{bi}-V_G)}{qN}} .
\label{h}
\end{equation}
A conducting channel beside a depleted layer requires $0<h<a$. With \eqref{h} this is the bias range
\begin{equation}
V_T<V_G<V_{bi},\qquad V_T=V_{bi}-\frac{qNa^2}{2\varepsilon} .
\label{range}
\end{equation}
All that follows holds inside this range.

\subsection*{4. Why $h$ is uniform along the gate}

Suppose $h$ could depend on $x$. In the steady state the current through each cross-section is the same. With density $N$ and speed $v_s$ everywhere, that current is $qNv_sW\,[a-h(x)]$. It is constant in $x$ if and only if $h(x)$ is constant. By \eqref{h}, applied locally, a constant $h$ means a constant channel potential. Premise 6 is therefore what premises 1 to 5 demand.

A field along $x$ is nevertheless needed to drive the electrons. Let the speed equal $v_s$ wherever this field is at least $E_s$. The potential drop under the gate is then at least
\begin{equation}
\Delta V=E_sL .
\label{drop}
\end{equation}
Inserted into \eqref{h}, this drop would raise the depletion depth at the drain end by
\begin{equation}
\delta h=h\left(\sqrt{1+\frac{\Delta V}{V_{bi}-V_G}}-1\right)
<\frac{h\,\Delta V}{2\,(V_{bi}-V_G)} ,
\label{dh}
\end{equation}
where the inequality is $\sqrt{1+s}<1+s/2$ for $s>0$. The model is thus the limit in which $\delta h$ is small against both $h$ and $a-h$.

\subsection*{5. Drain current}

The conducting cross-section is $W(a-h)$. It holds electrons of density $N$ moving at $v_s$. Charge crosses it at the rate
\begin{equation}
I_D=qNv_sW\,(a-h) .
\label{ID}
\end{equation}
The drain voltage does not appear: neither $v_s$ nor $h$ depends on it under premises 5 and 6. The output conductance of the model is zero.

\subsection*{6. Transconductance}

Square \eqref{h} and differentiate with respect to $V_G$:
\begin{equation}
2h\,\frac{dh}{dV_G}=-\frac{2\varepsilon}{qN}
\quad\Longrightarrow\quad
\frac{dh}{dV_G}=-\frac{\varepsilon}{qNh} .
\label{dhdV}
\end{equation}
The sign says that a more positive gate thins the depleted layer. From \eqref{ID},
\begin{equation}
g_m=\frac{dI_D}{dV_G}=-qNv_sW\,\frac{dh}{dV_G}
=\frac{\varepsilon v_sW}{h} .
\label{gm}
\end{equation}
The explicit factor $N$ has cancelled; doping and bias enter $g_m$ through $h$. The gate length does not enter.

\subsection*{7. Gate capacitance}

The field lines that start on the ionised donors of the depleted layer end on the gate. The gate charge balances the donor charge:
\begin{equation}
Q_G=-qNWL\,h .
\label{QG}
\end{equation}
Its derivative, with \eqref{dhdV}, is
\begin{equation}
C_{gs}=\frac{dQ_G}{dV_G}=-qNWL\,\frac{dh}{dV_G}
=\frac{\varepsilon WL}{h} .
\label{C}
\end{equation}
This is the capacitance of a parallel-plate capacitor of area $WL$ and spacing $h$. The reason is that a small change of $V_G$ adds or removes charge at the edge $y=h$. Since $Q_G$ does not depend on the drain voltage, the gate--drain capacitance of the model is zero.

\subsection*{8. Current gain and cutoff frequency}

Hold the drain voltage constant and add a small signal $v_g e^{i\omega t}$ to the gate voltage. Premise 7 gives the current amplitudes
\begin{equation}
i_d=g_mv_g,\qquad i_g=i\omega C_{gs}v_g .
\label{amps}
\end{equation}
The magnitude of the short-circuit current gain is
\begin{equation}
\left|\frac{i_d}{i_g}\right|=\frac{g_m}{\omega C_{gs}} .
\label{gain}
\end{equation}
Define $f_T$ as the frequency $\omega/2\pi$ at which expression \eqref{gain} equals one. With \eqref{gm} and \eqref{C},
\begin{equation}
\boxed{\,f_T=\frac{g_m}{2\pi C_{gs}}
=\frac{1}{2\pi}\,\frac{\varepsilon v_sW/h}{\varepsilon WL/h}
=\frac{v_s}{2\pi L}\,}
\label{fT}
\end{equation}
Permittivity, width and depletion depth cancel. Doping and gate bias were present through $h$, so $f_T$ depends on neither.

\paragraph{Transit time.} An electron crosses the gate length in
\begin{equation}
\tau=\frac{L}{v_s},\qquad\text{so}\qquad f_T=\frac{1}{2\pi\tau} .
\label{tau}
\end{equation}
At $\omega=2\pi f_T$ one has $\omega\tau=1$. The signal then changes appreciably during one transit, whereas premise 7 supposes slow changes. Hence $f_T$ is an extrapolation of the low-frequency law \eqref{gain}, and \eqref{fT} makes no claim about the gain measured at $f_T$ itself.

\paragraph{The same result from charge alone.} The mobile charge under the gate has magnitude $|Q_n|=qNWL(a-h)$. Comparison with \eqref{ID} gives
\begin{equation}
I_D=\frac{|Q_n|}{\tau} .
\label{cc}
\end{equation}
Gate, donors and electrons are neutral together, $Q_G+qNWLa-|Q_n|=0$, and the donor term is fixed. A change of bias therefore obeys $\Delta|Q_n|=\Delta Q_G$, and
\begin{equation}
\Delta I_D=\frac{\Delta Q_G}{\tau} .
\label{large}
\end{equation}
This holds for bias steps of any size within \eqref{range}. For small steps it reads $g_m=C_{gs}/\tau$, which is \eqref{fT} again.

\subsection*{9. Arbitrary doping profile}

Let the donor density be $N(y)>0$ for $0<y<a$. Keep the other premises, with local electron density $N(y)$ in the undepleted part and with $V_{bi}$ taken as independent of $h$. One integration of Poisson's equation from the depletion edge gives
\begin{equation}
\phi'(y)=\frac{q}{\varepsilon}\int_y^hN(y')\,dy' .
\end{equation}
Integrate over $0<y<h$ and exchange the order of integration. Each $y'$ is counted over the interval $0<y<y'$, of length $y'$:
\begin{equation}
V_{bi}-V_G=\frac{q}{\varepsilon}\int_0^hy'N(y')\,dy' .
\label{profile}
\end{equation}
Differentiating with respect to $V_G$,
\begin{equation}
-1=\frac{q}{\varepsilon}\,hN(h)\,\frac{dh}{dV_G}
\quad\Longrightarrow\quad
\frac{dh}{dV_G}=-\frac{\varepsilon}{qhN(h)} .
\label{dhprofile}
\end{equation}
Current and gate charge are now
\begin{equation}
I_D=qv_sW\int_h^aN\,dy,\qquad Q_G=-qWL\int_0^hN\,dy .
\end{equation}
Each derivative with respect to $V_G$ contains the factor $-N(h)\,dh/dV_G=\varepsilon/(qh)$. Hence
\begin{equation}
g_m=\frac{\varepsilon v_sW}{h},\qquad C_{gs}=\frac{\varepsilon WL}{h},\qquad f_T=\frac{v_s}{2\pi L} .
\end{equation}
The profile changes how $h$ depends on $V_G$, and with it $g_m$ and $C_{gs}$, but not their ratio.

\emph{Example.} For a linearly graded channel, $N(y)=Gy$ with constant $G>0$, equation \eqref{profile} gives
\begin{equation}
h=\left[\frac{3\varepsilon\,(V_{bi}-V_G)}{qG}\right]^{1/3},\qquad
I_D=\frac{qGv_sW}{2}\,(a^2-h^2).
\end{equation}
Differentiation returns $g_m=\varepsilon v_sW/h$, as it must.

\subsection*{10. Two additions to the circuit}

\paragraph{Source resistance.} Put a resistor in series with the source. The signal voltage $v'$ between gate and channel is then smaller than or different in phase from the applied one. Both currents in \eqref{amps} are proportional to this same $v'$, and neither depends on the drain voltage. Their ratio, and so $f_T$, is unchanged.

\paragraph{Parallel capacitance.} Put a constant capacitance $C_p$ between gate and source. The gate current now charges $C_{gs}+C_p$, while $g_m$ is unchanged:
\begin{equation}
f_T'=\frac{g_m}{2\pi(C_{gs}+C_p)}
=\frac{v_s}{2\pi\,(L+\ell_p)},\qquad
\ell_p=\frac{C_ph}{\varepsilon W} .
\label{par}
\end{equation}
The capacitance acts as an added gate length $\ell_p$. Since $\ell_p$ is proportional to $h$, the cutoff frequency now depends on doping and bias: it falls as the gate is made more negative and rises with $N$. The independence found in \eqref{fT} thus requires that the whole input capacitance scale as $1/h$, as $g_m$ does.

\subsection*{11. Numerical illustration: an InP JFET}

Take a model $n$-channel InP JFET with $L=500$ nm and $a=200$ nm. The relative static dielectric constant is 12.34 (300 K; compiled value, Rakita 2019). Assumed parameters of the model are $v_s=100$ km/s, $V_{bi}=1.2$ V and $E_s=4$ kV/cm.

Three cases are compared. From A to B the gate bias changes; from B to C the doping changes. Depth, current, transconductance and capacitance follow from \eqref{h}, \eqref{ID}, \eqref{gm} and \eqref{C}, the last three divided by $W$. The last row is $g_m/(2\pi C_{gs})$.

\begin{center}
\begin{tabular}{lccc}
\hline
 & A & B & C \\
\hline
$V_G$ (V) & $0$ & $-1$ & $-1$ \\
$N$ ($10^{17}$ cm$^{-3}$) & 4.0 & 4.0 & 2.0 \\
$h$ (nm) & 64.0 & 86.6 & 122 \\
$I_D/W$ (mA/mm) & 872 & 727 & 248 \\
$g_m/W$ (mS/mm) & 171 & 126 & 89.2 \\
$C_{gs}/W$ (pF/mm) & 0.854 & 0.631 & 0.446 \\
$f_T$ (GHz) & 31.8 & 31.8 & 31.8 \\
\hline
\end{tabular}
\end{center}

In all three cases $h<a$, so the channel conducts. From A to C the depletion depth grows, and $g_m$ and $C_{gs}$ fall by the same factor, 1.91. The transit time is $\tau=5.00$ ps in each case, and $1/(2\pi\tau)=31.8$ GHz reproduces the last row.

Check of premise 6: by \eqref{drop} the drop under the gate is at least 0.200 V. By \eqref{dh} this would deepen the depletion at the drain end by 8.0 percent of $h$ in case A. In case C it would take away 7.0 percent of the conducting thickness $a-h$. The model sets both changes to zero. Within it, this JFET has $f_T=31.8$ GHz, fixed by the assumed $v_s$ and the chosen $L$.